# Valence Band Offsets from a Common Hydrogen Transition Level: a numerical check

```python
# Result under test: valence offset dEv = Ev_oxide - Ev_semiconductor
#                  = e_semiconductor - e_oxide + delta.
# e_X: hydrogen (+/-) level above the valence edge of host X.
# delta: hydrogen-level energy in oxide minus that in semiconductor.
# delta = 0 expresses a common hydrogen level at the junction.
# Energies are in eV unless a variable name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

e = const.e
kB = const.k / e


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


# Formation energies at the valence edge for charges +1, 0, -1.
semi_energies = np.array([0.6, 1.3, 1.6])
oxide_energies = np.array([-1.8, 2.6, 5.4])
charges = np.array([1, 0, -1])
temperature = 400.0
kT = kB * temperature


def populations(fermi, energies, weights):
    exponent = -(energies + charges * fermi) / kT + np.log(weights)
    probability = np.exp(exponent - exponent.max())
    return probability / probability.sum()


def neutral_charge_level(energies, weights):
    return brentq(lambda f: populations(f, energies, weights) @ charges,
                  -2, 8, xtol=1e-12)


def crossing(energies):
    return (energies[2] - energies[0]) / 2


equal_weights = np.array([1.0, 1.0, 1.0])
semi_weights = np.array([2.0, 2.0, 1.0])
oxide_weights = np.array([4.0, 2.0, 1.0])
levels, correlation, entropy_shifts = [], [], []
for energies, weights in [(semi_energies, semi_weights),
                          (oxide_energies, oxide_weights)]:
    level = crossing(energies)
    root = neutral_charge_level(energies, equal_weights)
    assert abs(root - level) < 1e-8
    assert abs(neutral_charge_level(energies + 0.7, equal_weights)
               - level) < 1e-8
    assert populations(level, energies, equal_weights)[1] < 0.01
    shift = kT / 2 * np.log(weights[0] / weights[2])
    assert abs(neutral_charge_level(energies, weights)
               - level - shift) < 1e-8
    levels.append(level)
    correlation.append(energies[0] + energies[2] - 2 * energies[1])
    entropy_shifts.append(shift)
assert max(correlation) < 0
semi_level, oxide_level = levels
valence_offset = semi_level - oxide_level
semi_gap, oxide_gap = 1.1, 5.8
conduction_offset = oxide_gap - semi_gap + valence_offset

# Ionic chain: anion is a below, cation c above, the hydrogen orbital.
# V couples hydrogen to a host atom; t couples neighbouring host atoms.
orbital = -4.5


def chain_level(a, c, V, t, zero=0.0, cells=40):
    host = np.tile([orbital - a + zero, orbital + c + zero], cells)
    hydrogen = orbital + zero
    hops = np.full(2 * cells - 1, t)
    plus = eigh_tridiagonal(np.r_[hydrogen, host], np.r_[V, hops],
                            eigvals_only=True)
    minus = eigh_tridiagonal(np.r_[host, hydrogen], np.r_[hops, V],
                             eigvals_only=True)
    plus_energy = 2 * plus[:cells].sum()
    minus_energy = 2 * minus[:cells + 1].sum()
    absolute = (minus_energy - plus_energy) / 2
    ring = np.diag(host) + np.diag(hops, 1) + np.diag(hops, -1)
    ring[0, -1] = ring[-1, 0] = t
    edge = np.linalg.eigvalsh(ring)[cells - 1]
    return absolute - edge, absolute - zero


chain_V, chain_t = 0.5, 0.3
host_1, host_2 = (2.0, 2.6), (4.0, 3.2)


def pinning_residual(a, c, V):
    return V**2 * (1 / a - 1 / c)


for a, c in [host_1, host_2]:
    remainder = []
    for scale in [0.5, 0.25]:
        absolute = chain_level(a, c, scale * chain_V, scale * chain_t)[1]
        remainder.append(absolute - orbital
                         - pinning_residual(a, c, scale * chain_V))
    # A fourth-order remainder falls by 16, up to sixth-order terms.
    assert 14 < remainder[0] / remainder[1] < 18

relative_1, absolute_1 = chain_level(*host_1, chain_V, chain_t, 1.7)
relative_2, absolute_2 = chain_level(*host_2, chain_V, chain_t, -2.3)


def junction_offset(step, cells=60):
    left = np.tile([orbital - host_1[0], orbital + host_1[1]], cells)
    right = np.tile([orbital - host_2[0], orbital + host_2[1]], cells) + step
    values, vectors = eigh_tridiagonal(np.r_[left, right],
                                       np.full(4 * cells - 1, chain_t))
    right_weight = (vectors[2 * cells:]**2).sum(axis=0)
    valence = values < orbital
    left_edge = values[valence & (right_weight < 0.5)].max()
    right_edge = values[valence & (right_weight > 0.5)].max()
    return right_edge - left_edge


chain_step = -0.2
chain_offset = junction_offset(0)
chain_offset_step = junction_offset(chain_step)
chain_prediction = relative_1 - relative_2
residual_difference = (pinning_residual(*host_2, chain_V)
                       - pinning_residual(*host_1, chain_V))
# Tolerance covers fourth-order pinning terms and finite chain length.
assert abs(chain_offset - chain_prediction - residual_difference) < 0.01
assert abs(chain_offset_step - chain_prediction - residual_difference
           - chain_step) < 0.01
covalent_drift = chain_level(1.0, 3.0, 2.0, 0.5)[1] - orbital
assert abs(covalent_drift) > 0.3

# Double layer: negative semiconductor side, positive oxide side.
sheet_cm2, separation_nm, dipole_k = 3e13, 0.2, 5.0
sheet = sheet_cm2 * 1e4
separation = separation_nm * 1e-9
dipole_delta = -e * sheet * separation / (const.epsilon_0 * dipole_k)
x = np.linspace(-0.5e-9, 0.5e-9, 4001)
width = 0.03e-9


def gaussian(center):
    return np.exp(-((x - center) / width)**2 / 2) / (width * np.sqrt(2*np.pi))


density = e * sheet * (gaussian(separation / 2) - gaussian(-separation / 2))
field = cumulative_trapezoid(density / (const.epsilon_0 * dipole_k), x,
                             initial=0)
potential = -cumulative_trapezoid(field, x, initial=0)
assert abs(-potential[-1] - dipole_delta) < 1e-5

# Independent host errors and their effect on the offset.
level_scatter = 0.3
offset_scatter = np.sqrt(2) * level_scatter
sample = np.random.default_rng(4).normal(0, level_scatter, (2, 200000))
assert abs(np.std(sample[0] - sample[1]) / offset_scatter - 1) < 0.01

# Zero-point motion: one stretch per charged hydrogen state.
semi_waves, oxide_waves = (2000.0, 800.0), (3500.0, 1600.0)
wave_to_eV = const.h * const.c * 100 / e
zero_shifts = []
for energies, waves in [(semi_energies, semi_waves),
                        (oxide_energies, oxide_waves)]:
    shift = wave_to_eV * (waves[1] - waves[0]) / 4
    corrected = energies + np.array([waves[0], 0, waves[1]]) * wave_to_eV / 2
    assert abs(neutral_charge_level(corrected, equal_weights)
               - crossing(energies) - shift) < 1e-8
    zero_shifts.append(shift)
zero_offset = zero_shifts[0] - zero_shifts[1]
entropy_offset = entropy_shifts[0] - entropy_shifts[1]

# Spin-orbit splitting raises the top of a p-like valence edge.
spin_orbit = 0.04
Lz, Lp = np.diag([1, 0, -1]), np.sqrt(2) * np.eye(3, k=1)
Sz, Sp = np.diag([0.5, -0.5]), np.eye(2, k=1)
LS = np.kron(Lz, Sz) + (np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp)) / 2
ls_values = np.linalg.eigvalsh(LS)
coupling = spin_orbit / (ls_values[-1] - ls_values[0])
edge_rise = spin_orbit / 3
assert abs(coupling * ls_values[-1] - edge_rise) < 1e-12

# Series dielectric layers without sheet charge between them.
film_nm, inter_nm = 3.0, 0.7
film_k, inter_k = 20.0, 3.9
film_field_MVcm = 1.0
film_field = film_field_MVcm * 1e8
inter_field_MVcm = film_field_MVcm * film_k / inter_k
inter_drop = inter_field_MVcm * 0.1 * inter_nm
film_drop = film_field_MVcm * 0.1 * film_nm
cell_k = np.r_[np.full(14, inter_k), np.full(60, film_k)]
matrix = (np.diag(cell_k[:-1] + cell_k[1:])
          - np.diag(cell_k[1:-1], 1) - np.diag(cell_k[1:-1], -1))
right_side = np.zeros(73)
right_side[-1] = cell_k[-1] * (inter_drop + film_drop)
node_potential = np.linalg.solve(matrix, right_side)
assert abs(node_potential[13] - inter_drop) < 1e-10
film_breakdown, inter_breakdown = 5.0, 10.0

# Image force at the electron barrier, with the full image charge of an
# ideal conductor. At a silicon surface the image charge is about half as
# large, and the lowering is about 0.13 eV.
optical_k = 4.0
image_lowering = np.sqrt(e * film_field
                         / (4 * np.pi * const.epsilon_0 * optical_k))


def image_profile(distance_nm):
    distance = distance_nm * 1e-9
    return (-e / (16*np.pi*const.epsilon_0*optical_k*distance)
            - film_field * distance)


peak = minimize_scalar(lambda z: -image_profile(z), bounds=(0.1, 20),
                       method="bounded")
assert abs(peak.fun - image_lowering) < 1e-6

# WKB transmission through the high-k film alone.
mass_ratio = 0.15
mass = mass_ratio * const.m_e


def tunnel_exponent(barrier):
    return (4 * np.sqrt(2 * mass * e) / (3 * const.hbar * film_field)
            * (barrier**1.5 - (barrier - film_drop)**1.5))


def direct_exponent(barrier):
    return quad(lambda z: 2e-9 * np.sqrt(
        2 * mass * e * (barrier - film_field * z * 1e-9)) / const.hbar,
        0, film_nm)[0]


barriers = [conduction_offset, conduction_offset - offset_scatter,
            conduction_offset + offset_scatter]
for barrier in barriers:
    assert barrier > film_drop
    assert abs(tunnel_exponent(barrier) - direct_exponent(barrier)) < 1e-7
transmissions = [np.exp(-tunnel_exponent(b)) for b in barriers]

for name, energies, level, U in [
        ("Semiconductor", semi_energies, semi_level, correlation[0]),
        ("Oxide", oxide_energies, oxide_level, correlation[1])]:
    print(f"{name} formation energies (+,0,-): "
          + ", ".join(f"{v:.2f}" for v in energies) + " eV")
    show(f"{name} hydrogen level above valence edge", level)
    show(f"{name} effective correlation U", U)
print(f"Band gaps semiconductor, oxide: {semi_gap:.2f}, {oxide_gap:.2f} eV")
show("Valence offset", valence_offset)
show("Valence offset", valence_offset * e, "J")
show("Conduction offset", conduction_offset)
print(f"Chain orbital, V, t: {orbital:.2f}, {chain_V:.2f}, {chain_t:.2f} eV")
print(f"Chain semiconductor a, c: {host_1[0]:.2f}, {host_1[1]:.2f} eV")
print(f"Chain oxide a, c: {host_2[0]:.2f}, {host_2[1]:.2f} eV")
print(f"Chain absolute levels: {absolute_1:.4f}, {absolute_2:.4f} eV")
print(f"Chain relative levels: {relative_1:.4f}, {relative_2:.4f} eV")
show("Chain offset predicted with delta zero", chain_prediction)
show("Chain offset from junction states", chain_offset)
show("Second-order chain level mismatch", residual_difference)
show("Applied chain potential-energy step", chain_step)
show("Chain junction offset with step", chain_offset_step)
print("Covalent chain a, c, V, t: 1.0, 3.0, 2.0, 0.5 eV")
show("Covalent chain level minus orbital", covalent_drift)
show("Assumed level scatter per host", level_scatter)
show("Resulting offset scatter", offset_scatter)
show("Dipole sheet density", sheet_cm2, "cm^-2")
show("Dipole separation", separation_nm, "nm")
show("Dipole relative permittivity", dipole_k, "(dimensionless)")
show("Dipole delta", dipole_delta)
show("Valence offset with dipole", valence_offset + dipole_delta)
show("Temperature of use", temperature, "K")
print(f"Semiconductor H+, H- stretches: {semi_waves[0]:.0f}, "
      f"{semi_waves[1]:.0f} cm^-1")
print(f"Oxide H+, H- stretches: {oxide_waves[0]:.0f}, "
      f"{oxide_waves[1]:.0f} cm^-1")
show("Zero-point ambiguity in offset", zero_offset)
print(f"Multiplicity ratios semiconductor, oxide: "
      f"{semi_weights[0]/semi_weights[2]:.0f}, "
      f"{oxide_weights[0]/oxide_weights[2]:.0f} (dimensionless)")
show("Multiplicity ambiguity in offset", entropy_offset)
show("Semiconductor spin-orbit splitting", spin_orbit)
show("Spin-orbit change of valence offset", -edge_rise)
print(f"Film, interlayer thickness: {film_nm:.1f}, {inter_nm:.1f} nm")
print(f"Film, interlayer permittivity: {film_k:.1f}, {inter_k:.1f} "
      "(dimensionless)")
print(f"Film, interlayer field: {film_field_MVcm:.2f}, "
      f"{inter_field_MVcm:.2f} MV/cm")
print(f"Film, interlayer rough breakdown: {film_breakdown:.0f}, "
      f"{inter_breakdown:.0f} MV/cm")
print(f"Film, interlayer energy drop: {film_drop:.3f}, {inter_drop:.3f} eV")
show("Optical relative permittivity", optical_k, "(dimensionless)")
show("Image-force barrier lowering, ideal conductor", image_lowering)
show("Tunnelling mass / electron mass", mass_ratio, "(dimensionless)")
for name, barrier, transmission in zip(
        ["Central", "Low", "High"], barriers, transmissions):
    print(f"{name} barrier and transmission: {barrier:.3f} eV, "
          f"{transmission:.3e} (dimensionless)")
print("success")
```

It prints:

```
Semiconductor formation energies (+,0,-): 0.60, 1.30, 1.60 eV
Semiconductor hydrogen level above valence edge: 0.5 eV
Semiconductor effective correlation U: -0.4 eV
Oxide formation energies (+,0,-): -1.80, 2.60, 5.40 eV
Oxide hydrogen level above valence edge: 3.6 eV
Oxide effective correlation U: -1.6 eV
Band gaps semiconductor, oxide: 1.10, 5.80 eV
Valence offset: -3.1 eV
Valence offset: -4.967e-19 J
Conduction offset: 1.6 eV
Chain orbital, V, t: -4.50, 0.50, 0.30 eV
Chain semiconductor a, c: 2.00, 2.60 eV
Chain oxide a, c: 4.00, 3.20 eV
Chain absolute levels: -4.4753, -4.5146 eV
Chain relative levels: 2.0247, 3.9854 eV
Chain offset predicted with delta zero: -1.961 eV
Chain offset from junction states: -2 eV
Second-order chain level mismatch: -0.04447 eV
Applied chain potential-energy step: -0.2 eV
Chain junction offset with step: -2.2 eV
Covalent chain a, c, V, t: 1.0, 3.0, 2.0, 0.5 eV
Covalent chain level minus orbital: 0.5503 eV
Assumed level scatter per host: 0.3 eV
Resulting offset scatter: 0.4243 eV
Dipole sheet density: 3e+13 cm^-2
Dipole separation: 0.2 nm
Dipole relative permittivity: 5 (dimensionless)
Dipole delta: -0.2171 eV
Valence offset with dipole: -3.317 eV
Temperature of use: 400 K
Semiconductor H+, H- stretches: 2000, 800 cm^-1
Oxide H+, H- stretches: 3500, 1600 cm^-1
Zero-point ambiguity in offset: 0.0217 eV
Multiplicity ratios semiconductor, oxide: 2, 4 (dimensionless)
Multiplicity ambiguity in offset: -0.01195 eV
Semiconductor spin-orbit splitting: 0.04 eV
Spin-orbit change of valence offset: -0.01333 eV
Film, interlayer thickness: 3.0, 0.7 nm
Film, interlayer permittivity: 20.0, 3.9 (dimensionless)
Film, interlayer field: 1.00, 5.13 MV/cm
Film, interlayer rough breakdown: 5, 10 MV/cm
Film, interlayer energy drop: 0.300, 0.359 eV
Optical relative permittivity: 4 (dimensionless)
Image-force barrier lowering, ideal conductor: 0.1897 eV
Tunnelling mass / electron mass: 0.15 (dimensionless)
Central barrier and transmission: 1.600 eV, 5.982e-07 (dimensionless)
Low barrier and transmission: 1.176 eV, 5.864e-06 (dimensionless)
High barrier and transmission: 2.024 eV, 8.385e-08 (dimensionless)
success
```
